# Solving the GW Dyson Equations by Diagonalizing Sums over Poles: a numerical check

```python
"""
Algorithmic inversion on sums over poles, tested on a four-site GW model.

Result under test: if Sigma(z) = L (z - diag(sigma))^-1 R, then
  G(z) = [z - F - Sigma(z)]^-1
is the upper-left block of (z - H)^-1 with H = [[F, L], [R, diag(sigma)]],
so, if H is diagonalizable, its eigenpairs give every pole and residue of G.
Likewise, if P = U (z^2 - D)^-1 U^T, then W = (1 - v P)^-1 v equals
  v + sum_s w_s w_s^T / (z^2 - Z_s^2),
with Z_s^2, y_s the eigenpairs of M = D + U^T v U and w_s = v U y_s.

Symbols: F static mean-field matrix, v interaction, P polarizability,
W screened interaction, Sigma correlation self-energy, mu midgap energy.
Energies are in hartree and lengths in bohr.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigvals
from scipy.optimize import brentq

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def largest(array):
    return float(np.max(np.abs(array)))


# ---------- general complex poles with matrix residues ----------
def factor_residues(residues):
    """Split each residue into left and right factors of minimal rank."""
    left, right, ranks = [], [], []
    for residue in residues:
        a, s, b = np.linalg.svd(residue)
        rank = int(np.sum(s > 1e-12 * s[0]))
        root = np.sqrt(s[:rank])
        left.append(a[:, :rank] * root)
        right.append(root[:, None] * b[:rank])
        ranks.append(rank)
    return np.hstack(left), np.vstack(right), ranks


def invert_dyson(static, poles, residues):
    """Return the poles of G and the two factors of its residues."""
    left, right, ranks = factor_residues(residues)
    levels = np.diag(np.repeat(poles, ranks))
    augmented = np.block([[static, left], [right, levels]])
    lam, vectors = np.linalg.eig(augmented)
    size = len(static)
    return lam, vectors[:size], np.linalg.inv(vectors)[:, :size]


def inversion_error(static, poles, residues, solution):
    lam, x, y = solution
    worst = 0.0
    for omega in np.linspace(-2.0, 2.0, 41):
        sigma = sum(r / (omega - p) for r, p in zip(residues, poles))
        direct = np.linalg.inv(omega * np.eye(len(static)) - static - sigma)
        from_poles = (x / (omega - lam)) @ y
        worst = max(worst, largest(direct - from_poles) / largest(direct))
    return worst


rng = np.random.default_rng(7)


def random_complex(*shape):
    return rng.normal(size=shape) + 1j * rng.normal(size=shape)


static = random_complex(3, 3)
static = (static + static.conj().T) / 4
complex_poles = np.array([-1.0 - 0.1j, -0.3 - 0.2j, 0.4 - 0.15j, 1.1 - 0.3j])
positive = []
for _ in complex_poles:
    b = 0.3 * random_complex(3, 2)
    positive.append(b @ b.conj().T)
solution = invert_dyson(static, complex_poles, positive)
error_positive = inversion_error(static, complex_poles, positive, solution)
assert error_positive < 1e-9
assert len(solution[0]) == 3 + 2 * len(complex_poles)
highest_imag = solution[0].imag.max()
assert highest_imag < 0

arbitrary = [0.2 * random_complex(3, 3) for _ in complex_poles]
solution = invert_dyson(static, complex_poles, arbitrary)
error_arbitrary = inversion_error(static, complex_poles, arbitrary, solution)
assert error_arbitrary < 1e-9

# A negative residue can push a pole into the upper half-plane.
bad_width, bad_residue = 0.1, -0.04
bad = invert_dyson(np.zeros((1, 1)), np.array([-1j * bad_width]),
                   [np.array([[bad_residue]])])
bad_imag = bad[0].imag.max()
assert bad_imag > 0

# A defective augmented matrix: G has a double pole.
width = 0.2
defective = np.array([[0, width / 2], [width / 2, -1j * width]])
double_pole = -0.5j * width
shifted = defective - double_pole * np.eye(2)
assert largest(shifted @ shifted) < 1e-15 and largest(shifted) > 0.01
for omega in (-0.3, 0.05, 0.4):
    direct = 1 / (omega - (width / 2) ** 2 / (omega + 1j * width))
    d = omega - double_pole
    assert abs(direct - (1 / d + 0.5j * width / d**2)) < 1e-11

# ---------- four-site model and restricted Hartree-Fock ----------
sites, occupied = 4, 2
hopping, spacing, softening, first_site = -0.1, 2.5, 2.5, 0.2
index = np.arange(sites)
distance = spacing * np.abs(index[:, None] - index[None, :])
v = 1 / np.sqrt(distance**2 + softening**2)
h = hopping * (np.eye(sites, k=1) + np.eye(sites, k=-1))
h -= np.diag(v.sum(axis=1))
h[0, 0] += first_site


def fock(density):
    return h + np.diag(v @ np.diag(density)) - 0.5 * v * density


density = np.eye(sites)
for _ in range(3000):
    eps, phi = np.linalg.eigh(fock(density))
    new_density = 2 * phi[:, :occupied] @ phi[:, :occupied].T
    change = largest(new_density - density)
    density = 0.5 * density + 0.5 * new_density
    if change < 1e-13:
        break
assert change < 1e-11
F = fock(density)
eps, phi = np.linalg.eigh(F)
mu = 0.5 * (eps[occupied - 1] + eps[occupied])
identity = np.eye(sites)

# ---------- full Fock space of the same Hamiltonian ----------
modes = 2 * sites
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])
annihilate = []
for mode in range(modes):
    operator = np.eye(1)
    for k in range(modes):
        part = parity if k < mode else lower if k == mode else np.eye(2)
        operator = np.kron(operator, part)
    annihilate.append(operator)
number = [annihilate[i].T @ annihilate[i]
          + annihilate[i + sites].T @ annihilate[i + sites]
          for i in range(sites)]
many_body = np.zeros((2**modes, 2**modes))
for i in range(sites):
    many_body -= 0.5 * v[i, i] * number[i]
    for j in range(sites):
        many_body += 0.5 * v[i, j] * number[i] @ number[j]
        for spin in (0, sites):
            many_body += h[i, j] * annihilate[i + spin].T @ annihilate[j + spin]
electron_count = np.rint(np.diag(sum(number))).astype(int)


def ground_energy(electrons):
    chosen = np.flatnonzero(electron_count == electrons)
    return np.linalg.eigvalsh(many_body[np.ix_(chosen, chosen)])[0]


exact_ip = ground_energy(3) - ground_energy(4)
exact_ea = ground_energy(4) - ground_energy(5)


def orbital_annihilator(orbital, spin):
    return sum(phi[i, orbital] * annihilate[i + spin * sites]
               for i in range(sites))


determinant = np.zeros(2**modes)
determinant[0] = 1.0
for orbital in range(occupied):
    for spin in (0, 1):
        determinant = orbital_annihilator(orbital, spin).T @ determinant
ionized = orbital_annihilator(occupied - 1, 0) @ determinant
koopmans = (determinant @ many_body @ determinant
            - ionized @ many_body @ ionized)
assert abs(koopmans - eps[occupied - 1]) < 1e-9

# ---------- polarizability and screened interaction ----------
pairs = [(i, a) for i in range(occupied) for a in range(occupied, sites)]
Omega = np.array([eps[a] - eps[i] for i, a in pairs])
U = np.array([phi[:, i] * phi[:, a] for i, a in pairs]).T * np.sqrt(4 * Omega)


def polarizability(z):
    return (U / (z**2 - Omega**2)) @ U.T


nodes = 600
theta = -np.pi / 2 + (np.arange(nodes) + 0.5) * np.pi / nodes
nu = 0.5 * np.tan(theta)
weight = 0.5 * np.pi / nodes / np.cos(theta) ** 2 / (2 * np.pi)


def mean_field_g(frequencies):
    z = mu + 1j * np.asarray(frequencies)
    return np.linalg.inv(z[:, None, None] * identity - F)


error_P = 0.0
for x in (0.0, 0.15, 0.4):
    product = mean_field_g(nu + x) * mean_field_g(nu).transpose(0, 2, 1)
    quadrature = 2 * np.einsum("k,kij->ij", weight, product)
    error_P = max(error_P, largest(quadrature - polarizability(1j * x)))
assert error_P < 1e-8

M = np.diag(Omega**2) + U.T @ v @ U
Z_squared, y = np.linalg.eigh(M)
assert Z_squared.min() > 0
Z = np.sqrt(Z_squared)
w = v @ U @ y

error_W = 0.0
for omega in np.linspace(0.0, 1.2, 61):
    z = omega + 0.01j
    direct = np.linalg.solve(identity - v @ polarizability(z), v)
    from_poles = v + (w / (z**2 - Z**2)) @ w.T
    error_W = max(error_W, largest(direct - from_poles))
assert error_W < 1e-9

# The full pencil has the same finite eigenvalues; the others are infinite.
pencil = np.block([[-np.linalg.inv(v), U], [U.T, np.diag(Omega**2)]])
mass = np.diag(np.r_[np.zeros(sites), np.ones(len(pairs))])
pencil_values = eigvals(pencil, mass)
pencil_values = pencil_values[np.argsort(np.abs(pencil_values))]
assert largest(np.sort(pencil_values[:len(pairs)].real) - Z_squared) < 1e-8
assert np.all(np.abs(pencil_values[len(pairs):]) > 1e6)

# ---------- correlation self-energy as a sum over poles ----------
sigma_poles, couplings = [], []
for n in range(sites):
    side = -1 if n < occupied else 1
    for s in range(len(Z)):
        sigma_poles.append(eps[n] + side * Z[s])
        couplings.append(phi[:, n] * w[:, s] / np.sqrt(2 * Z[s]))
sigma_poles = np.array(sigma_poles)
L = np.array(couplings).T


def self_energy(z):
    return (L / (z - sigma_poles)) @ L.T


W_correlation = []
for x in nu:
    P = polarizability(1j * x)
    W_correlation.append(np.linalg.solve(identity - v @ P, v @ P @ v))
W_correlation = np.array(W_correlation)
error_Sigma = 0.0
for x in (0.0, 0.15, 0.4):
    product = mean_field_g(nu + x) * W_correlation
    quadrature = -np.einsum("k,kij->ij", weight, product)
    difference = quadrature - self_energy(mu + 1j * x)
    error_Sigma = max(error_Sigma, largest(difference))
assert error_Sigma < 1e-8

# ---------- Green's function from the augmented matrix ----------
H = np.block([[F, L], [L.T, np.diag(sigma_poles)]])
lam, vectors = np.linalg.eigh(H)
g = vectors[:sites]
pole_weight = np.sum(g**2, axis=0)


def direct_g(z):
    return np.linalg.inv(z * identity - F - self_energy(z))


error_G = 0.0
for omega in np.linspace(-2.0, 1.5, 141):
    z = omega + 0.01j
    error_G = max(error_G, largest(direct_g(z) - (g / (z - lam)) @ g.T))
assert error_G < 1e-8

# Moments of the directly inverted G from a circle around all poles.
radius = 5.0
assert largest(lam) < 0.8 * radius
circle = radius * np.exp(2j * np.pi * np.arange(400) / 400)
g_circle = np.array([direct_g(z) for z in circle])
for power, expected in enumerate((identity, F, F @ F + L @ L.T)):
    moment = np.mean(circle[:, None, None] ** (power + 1) * g_circle, axis=0)
    assert largest(moment - expected) < 1e-9

# Pole count below mu from the inertia of the Schur complement.
below = lam < mu
schur = np.linalg.eigvalsh(F + self_energy(mu) - mu * identity)
assert below.sum() == np.sum(sigma_poles < mu) + np.sum(schur < 0)

# Highest removal pole by a root search that does not use H.
homo_index = int(below.sum()) - 1
homo, lumo = lam[homo_index], lam[homo_index + 1]


def quasiparticle_condition(omega):
    return np.linalg.eigvalsh(F + self_energy(omega))[occupied - 1] - omega


last_removal_pole = sigma_poles[sigma_poles < mu].max()
root = brentq(quasiparticle_condition, last_removal_pole + 1e-6, mu,
              xtol=1e-13)
assert abs(root - homo) < 1e-9

# Particle number from an integral of the directly inverted G.
electrons = 2 * pole_weight[below].sum()
trace = np.array([np.trace(direct_g(mu + 1j * x)).real for x in nu])
electrons_integral = 2 * (sites / 2 + np.sum(weight * trace))
assert abs(electrons - electrons_integral) < 1e-8

# ---------- printed results ----------
print(f"hopping {hopping:.2f} hartree; first-site shift {first_site:.2f} hartree")
print(f"spacing {spacing:.2f} bohr; softening length {softening:.2f} bohr")
print("v at separations 0,1,2,3 sites (hartree):", np.round(v[0], 5))
print("HF site occupations (electrons):", np.round(np.diag(density), 5))
print("HF orbital energies (hartree):", np.round(eps, 5))
print(f"midgap energy mu: {mu:.5f} hartree")
print("bare transitions Omega, ordered as pairs (hartree):", np.round(Omega, 5))
print("occupied-empty pairs (orbitals from 1):",
      [(i + 1, a + 1) for i, a in pairs])
print("screened excitations Z (hartree):", np.round(Z, 5))
print(f"self-energy poles: {len(sigma_poles)}; size of H: {len(H)}")
print(f"self-energy poles nearest mu: {last_removal_pole:.5f} and "
      f"{sigma_poles[sigma_poles > mu].min():.5f} hartree")
print("removal poles of G: energy (hartree), weight (per spin)")
for energy, strength in zip(lam[below], pole_weight[below]):
    print(f"  {energy:10.5f}  {strength:9.6f}")
print(f"lowest addition pole: {lumo:.5f} hartree, weight "
      f"{pole_weight[homo_index + 1]:.6f}")
print(f"electrons from removal poles: {electrons:.6f}")
print(f"electrons from imaginary-axis integral: {electrons_integral:.6f}")
for name, ip, ea in (("HF", -eps[occupied - 1], -eps[occupied]),
                     ("GW", -homo, -lumo),
                     ("full diagonalization", -0.0 + exact_ip, exact_ea)):
    print(f"{name}: ionization energy {ip:.5f} hartree = "
          f"{ip * HARTREE_EV:.3f} eV")
    print(f"{name}: electron affinity {ea:.5f} hartree = "
          f"{ea * HARTREE_EV:.3f} eV")
print(f"HOMO from root search: {root:.5f} hartree")
print(f"largest error of P against quadrature: {error_P:.1e} 1/hartree")
print(f"largest error of W against inversion: {error_W:.1e} hartree")
print(f"largest error of Sigma against quadrature: {error_Sigma:.1e} hartree")
print(f"largest error of G against inversion: {error_G:.1e} 1/hartree")
print(f"complex poles, positive residues: relative error {error_positive:.1e}")
print(f"  highest imaginary part of a G pole: {highest_imag:.5f} hartree")
print(f"complex poles, arbitrary residues: relative error {error_arbitrary:.1e}")
print(f"negative residue {bad_residue:.2f} hartree^2, pole at "
      f"{-bad_width:.2f}i hartree:")
print(f"  highest imaginary part of a G pole: {bad_imag:.5f} hartree")
print(f"double pole: width {width:.2f}, coupling {width / 2:.2f}, "
      f"pole at {double_pole.imag:.2f}i hartree")
next_pairs = int(below.sum() * (~below).sum())
next_sigma = len(lam) * next_pairs
print(f"next full cycle, no merging: {next_pairs} pairs, {next_sigma} "
      f"self-energy poles, matrix size {next_sigma + sites}")
print("no test failed")
```

Printed output:

```
hopping -0.10 hartree; first-site shift 0.20 hartree
spacing 2.50 bohr; softening length 2.50 bohr
v at separations 0,1,2,3 sites (hartree): [0.4     0.28284 0.17889 0.12649]
HF site occupations (electrons): [0.39632 1.49769 0.90745 1.19854]
HF orbital energies (hartree): [-0.46661 -0.31973  0.07747  0.17221]
midgap energy mu: -0.12113 hartree
bare transitions Omega, ordered as pairs (hartree): [0.54408 0.63881 0.3972  0.49194]
occupied-empty pairs (orbitals from 1): [(1, 3), (1, 4), (2, 3), (2, 4)]
screened excitations Z (hartree): [0.4616  0.51935 0.61556 0.67053]
self-energy poles: 16; size of H: 20
self-energy poles nearest mu: -0.78133 and 0.53908 hartree
removal poles of G: energy (hartree), weight (per spin)
    -1.13783   0.000764
    -1.08926   0.010203
    -0.99121   0.001733
    -0.98726   0.001711
    -0.93863   0.004132
    -0.93138   0.004809
    -0.84114   0.004976
    -0.79019   0.020471
    -0.45503   0.966766
    -0.31895   0.984449
lowest addition pole: 0.07571 hartree, weight 0.983912
electrons from removal poles: 4.000029
electrons from imaginary-axis integral: 4.000029
HF: ionization energy 0.31973 hartree = 8.700 eV
HF: electron affinity -0.07747 hartree = -2.108 eV
GW: ionization energy 0.31895 hartree = 8.679 eV
GW: electron affinity -0.07571 hartree = -2.060 eV
full diagonalization: ionization energy 0.31536 hartree = 8.581 eV
full diagonalization: electron affinity -0.07052 hartree = -1.919 eV
HOMO from root search: -0.31895 hartree
largest error of P against quadrature: 3.1e-15 1/hartree
largest error of W against inversion: 5.1e-15 hartree
largest error of Sigma against quadrature: 1.4e-17 hartree
largest error of G against inversion: 5.8e-13 1/hartree
complex poles, positive residues: relative error 4.4e-14
  highest imaginary part of a G pole: -0.06749 hartree
complex poles, arbitrary residues: relative error 2.4e-14
negative residue -0.04 hartree^2, pole at -0.10i hartree:
  highest imaginary part of a G pole: 0.15616 hartree
double pole: width 0.20, coupling 0.10, pole at -0.10i hartree
next full cycle, no merging: 100 pairs, 2000 self-energy poles, matrix size 2004
no test failed
```
